# Electron position and gate capacitance in Ga-polar and N-polar HEMTs

**Q:** I estimate the gate capacitance of a GaN HEMT from the distance between gate and heterointerface. In a Ga-polar device the estimate comes out too high, and I am told that in an N-polar device it comes out too low. Why should the same electron gas do opposite things?

**A:** Because the gate looks at the interface from opposite sides. The electrons prefer GaN, whose conduction-band edge is lower than that of AlGaN, so their mean position normally lies on the GaN side of the interface. An exception is an N-polar channel near pinch-off with little field in its back barrier, where electrons can spill into the AlGaN.

In a Ga-polar HEMT the order is gate, AlGaN barrier, GaN. The gate acts through the AlGaN, and the electrons lie beyond the interface. In the N-polar device the polarization is reversed and the order is gate, GaN channel, AlGaN back barrier. The electrons collect at the bottom of the channel, and their spread into GaN brings them closer to the gate.

This gives the sign of the centroid effect. It does not yet give the capacitance, because the electrons also have a finite density of states, and the cloud changes shape with bias.

**Q:** Then start from what I measure. Which derivative is the capacitance?

**A:** Let $n$ be the electron density per area and $\mu$ the channel Fermi level, measured from the gate Fermi level. The source is in equilibrium with the channel, so $e\,dV=d\mu$. I assume that all charge behind the electrons, on the side away from the gate, is fixed. Each added electron is then balanced by charge on the gate, and per unit area

$$C=e\frac{dn}{dV}=e^2\frac{dn}{d\mu},\qquad \frac{\varepsilon}{C}=\frac{\varepsilon}{e^2}\frac{d\mu}{dn}.$$

Here $\varepsilon$ is the permittivity of GaN, so $\varepsilon/C$ is a length. The reference is $C_0=\varepsilon_\ell/t$, where $t$ is the gate-to-interface distance and $\varepsilon_\ell$ the permittivity of the layer between them.

Take one occupied subband of energy $E_1$, with parabolic mass $m$ and density of states $D=m/(\pi\hbar^2)$, spin included. Integrating the Fermi function gives

$$n=DkT\ln\!\left(1+e^{(\mu-E_1)/kT}\right),$$

or, inverted,

$$\mu=E_1+kT\ln\!\left(e^{n/DkT}-1\right).$$

Differentiation gives

$$\frac{d\mu}{dn}=\frac{dE_1}{dn}+\frac{1}{D}\,\frac{1}{1-e^{-n/DkT}}.$$

The second term, multiplied by $\varepsilon/e^2$, is a positive length that I call $q$. It measures how far the Fermi level must rise relative to the subband edge when electrons are added, and it lowers the capacitance for either gate position.

**Q:** So the position of the electrons must enter through $dE_1/dn$. How?

**A:** Let $z$ run from the gate into the device, and define $s(z)=\int_0^z dz'/\varepsilon(z')$. Add a thin sheet of $\delta n$ electrons at $z'$. The field behind it cannot change, since the charge there is fixed. Gauss's law therefore puts the whole field change between gate and sheet, where the slope of the electron's potential energy rises by $e^2\delta n/\varepsilon(z)$. Integrating from the gate,

$$\delta U(z)=e^2\,\delta n\,\min[s(z),s(z')].$$

The energy rises up to the sheet and is constant behind it.

Let $\rho(z)=\psi_1^2(z)$ be the normalized profile. First-order perturbation theory gives $dE_1/dn=\int\rho\,(dU/dn)\,dz$. If the profile is held rigid for the moment,

$$\left.\frac{\varepsilon}{e^2}\frac{dE_1}{dn}\right|_{\rm rigid}=\langle\min(\varepsilon s,\varepsilon s')\rangle,$$

where both positions are averaged over $\rho$.

Now measure position from the interface, with $x$ positive into GaN. Then $\varepsilon s=\varepsilon t/\varepsilon_\ell\pm x$, with the upper sign for Ga-polar and the lower for N-polar. In GaN $x$ is the true distance; for the part of the cloud inside AlGaN it is negative and scaled by the permittivity ratio. Using $\min(a,b)=\tfrac12(a+b)-\tfrac12|a-b|$,

$$\langle\min(\pm x,\pm x')\rangle=\pm X-w,\qquad X=\langle x\rangle,\quad w=\tfrac12\langle|x-x'|\rangle .$$

The centroid $X$ enters with opposite signs.

**Q:** Why is there a $w$ at all? I expected a charge sheet at the centroid.

**A:** A probe behind the whole cloud would feel an energy change $e^2\langle s\rangle$ per added electron per area, which is the centroid result. The electrons are inside the cloud. The field due to an added electron acts only between it and the gate, so an electron nearer the gate misses part of the energy rise. The average loss is $w$.

**Q:** And when the profile is allowed to move?

**A:** Write $u=dU/dn$, $\eta=d\rho/dn$ and $g(z,z')=e^2\min(s,s')$. The added density is $\rho+n\eta$, so, with integration over repeated positions understood,

$$u=v+n\,g\eta,\qquad v=g\rho,\qquad \eta=\chi u .$$

First-order perturbation of $\psi_1$ by the excited states $\psi_k$ gives

$$\chi(z,z')=2\sum_{k>1}\frac{\psi_1(z)\psi_k(z)\,\psi_1(z')\psi_k(z')}{E_1-E_k}.$$

Every denominator is negative, so $\int u\chi u\le0$. The kernel $g$ is positive: $\int\!\!\int\eta\,\min(s,s')\,\eta$ equals $\int d\sigma\,[\int_{s(z)>\sigma}\eta\,dz]^2$.

Relaxation adds $n\int\rho g\eta=n\int v\eta$ to $dE_1/dn$, because $g$ is symmetric. Call this $-(e^2/\varepsilon)r$. Inserting $v=u-n\,g\eta$ gives

$$r=\frac{\varepsilon n}{e^2}\left[-\int u\chi u+n\int\!\!\int\eta g\eta\right]\ge0 .$$

Thus relaxation raises the capacitance in both devices. The force from added charge, at fixed profile, pushes the cloud towards the gate. Collecting the terms,

$$\frac{\varepsilon}{C}=\frac{\varepsilon t}{\varepsilon_\ell}+\delta,\qquad \delta=\pm X-w+q-r .$$

Within this one-subband mean-field model, the centroid term is the one whose sign is set by the side of the gate. The size of $r$ may also depend on that side.

**Q:** Does this guarantee a reduction for Ga-polar and an increase for N-polar?

**A:** The first, if penetration into AlGaN is neglected; the second, only under a condition.

For Ga-polar, subtract the constant $e^2t/\varepsilon_\ell$ from $u$ and call the rest $u_0$. A constant mixes no states, so $\eta=\chi u_0$. With $\sigma=\rho+n\eta$ and $g_0=(e^2/\varepsilon)\min(x,x')$, we have $u_0=g_0\sigma$ and

$$\frac{e^2}{\varepsilon}(X-w-r)=\int\rho u_0=\int\!\!\int\sigma g_0\sigma-n\int u_0\chi u_0 .$$

Without penetration $x\ge0$, so $g_0$ is positive and neither term on the right is negative. Since $q$ is also positive, $C<C_0$.

For N-polar the electrostatic part, $-(X+w+r)$, is negative when the centroid is in GaN, but $q$ opposes it. Hence

$$C>C_0\quad\text{requires}\quad X+w+r>q .$$

At high density $q\to\pi\hbar^2\varepsilon/(me^2)$, a quarter of the effective Bohr radius. At low density $q\to\varepsilon kT/(e^2n)$, which grows without limit. Near pinch-off the N-polar $C$ must therefore fall below $C_0$ if the other lengths stay finite.

**Q:** Put in numbers for a realistic pair.

**A:** I take $t=20$ nm, $T=300$ K, $m=0.20\,m_0$, relative permittivities 10.4 for GaN and 10.3 for AlGaN, and a band step of 0.35 eV. In units of $10^{12}$ cm$^{-2}$, the electron density is 8, the interface polarization charge 13 and the fixed displacement behind the electrons 1. These data are the same for both devices, so the comparison is at equal density, not equal bias.

The Schrödinger and Poisson equations were solved self-consistently on a grid. The lengths follow from the wavefunctions and the formulas above, each rounded separately:

| Length (nm) | Ga-polar | N-polar |
|---|---:|---:|
| $X$ | 1.38 | 0.86 |
| $w$ | 0.65 | 0.56 |
| $q$ | 0.71 | 0.71 |
| $r$ | 0.31 | 0.37 |
| $\delta$ | 1.12 | −1.08 |

For Ga-polar, $\varepsilon t/\varepsilon_\ell=20\times10.4/10.3=20.19$ nm, so

$$\frac{C}{C_0}=\frac{20.19}{20.19+1.12}=0.947 .$$

The capacitance falls from 456 to 432 nF/cm², by 5.3%. For N-polar,

$$\frac{C}{C_0}=\frac{20}{20-1.08}=1.057,$$

a rise from 460 to 487 nF/cm². With a 12 nm channel at the same density, $\delta$ is still −1.08 nm, but the rise is 9.9%.

**Q:** Could I have used the centroid alone?

**A:** Here, roughly: it gives 427 and 481 nF/cm². The error is 1.2% of $C$, about a fifth of the shift itself, and with higher subbands included it grows to 2.4% for Ga-polar and about 2% for N-polar. The reason is a partial cancellation. The remaining terms, $-w+q-r$, add up to only −0.26 nm and −0.22 nm. In the Ga-polar case the net electrostatic shift $X-w-r$ is 0.42 nm, less than $q$, so the good estimate does not mean that the centroid is the only cause.

The cancellation is not general. Keep the Ga-polar well and its electron profile, but move the gate to the GaN side, 40 nm from the interface, and fix the field on the AlGaN side. The shift changes from +1.12 to −2.20 nm, although $X$ is still 1.38 nm. Relaxation has grown from 0.31 to 0.87 nm. This case strains the one-subband model: the upper subbands now lie on the gate side, and with eight subbands the shift is −4.5 nm.

**Q:** Where does my N-polar device lose its gain over $C_0$?

**A:** In this example, without exchange, $\delta$ changes sign at $2.2\times10^{12}$ cm$^{-2}$. The crossing is not sharply fixed: exchange, discussed below, lowers $\delta$ by about 0.4 nm at this density, and to first order moves the crossing to about $1.4\times10^{12}$ cm$^{-2}$. At $0.2\times10^{12}$ cm$^{-2}$, $q=7.8$ nm while $X+w+r=0.9$ nm, so $\delta=+6.9$ nm and $C/C_0=20/26.9=0.74$. The rise of the Fermi level relative to the subband edge, measured by $q$, now outweighs the whole electrostatic gain $X+w+r$. The Ga-polar device pays the same $q$, so at this density the N-polar capacitance is still about 11% above the Ga-polar one.

**Q:** How much of this survives in a real transistor?

**A:** The layer thickness, density, fixed displacement and band step are round choices, and the shift depends on them. A step of 0.25 eV gives $\delta=0.88$ nm for Ga-polar and −0.93 nm for N-polar; a step of 0.50 eV gives 1.34 and −1.23 nm. A 1 nm AlN interlayer (taken with step 1.9 eV, polarization charge 60 relative to GaN and mass $0.3\,m_0$) keeps the electrons out of the barrier, gives about 1.7 and −1.5 nm, and moves the N-polar sign change to about $1.2\times10^{12}$ cm$^{-2}$. Raising the fixed displacement from 1 to 3 weakens the field in the N-polar channel and changes $\delta$ to −1.66 nm with one subband and −2.5 nm with ten. The model places the N-polar gate directly on the channel; an insulator or a cap layer in between breaks that assumption. An inert extra layer adds its own thickness, scaled to GaN permittivity, to $\varepsilon/C$. If that equals another 20 nm and the density is unchanged, the N-polar gain drops from 5.7% to $1.08/(40-1.08)=2.8\%$. Traps that follow the measuring signal also break the model, and I have not sized them. Since $|\delta|$ is about 1 nm, an error of 1 nm in layer thickness can hide the whole effect.

The corrections I have sized are smaller than the shift here. Including eight subbands changes $\delta$ to 1.05 nm for Ga-polar and −1.23 nm for N-polar. A 10% heavier mass gives 1.07 and −1.10 nm.

Exchange lowers $\mu$. For an ideal two-dimensional gas at zero temperature, with $k_F=\sqrt{2\pi n}$, the exchange energy at the Fermi circle is

$$\mu_x=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\frac{e^2}{2\varepsilon|\mathbf k-\mathbf k'|}=-\frac{e^2k_F}{2\pi^2\varepsilon}.$$

Polar coordinates centred on $\mathbf k$ give the integral $\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=4k_F$. Since $dk_F/dn=\pi/k_F$, the shift in $\delta$ is $-1/(2\pi k_F)=-0.22$ nm. This is a size estimate, since it ignores temperature and layer thickness. With both included to first order, the shift at this density shrinks to about −0.11 nm for Ga-polar and −0.04 nm for N-polar; correlation is left out.

The peak fields, 1.4 and 1.85 MV/cm, rising to 2.1 MV/cm in the N-polar device near pinch-off, are below a rough GaN breakdown field of 3 MV/cm. This comparison says nothing about gate leakage, which the model leaves out.
